# Bethe logarithms of hydrogen: the nS limit and circular Rydberg states, part 1

(Sections cited here and not found follow in the second part.)

## What dimensions and symmetry fix

The nonrelativistic Coulomb problem with an infinitely heavy nucleus has one length, $a_0/Z$, and one energy, $Z^2$ hartree. A sum over dipole transitions out of a level, once divided by these units, is a pure number. Rotational invariance makes it independent of the magnetic quantum number, so it depends on $n$ and $l$ alone. In hartree units with $Z=1$, $E_n=-1/(2n^2)$ and $\Delta=E-E_n$, the Bethe logarithm is the number

$$\ln k_0(n,l)=\frac{n^3}{2}\sum_E W\,\ln|2\Delta| ,\qquad W=|\langle E|\mathbf p|nl\rangle|^2\Delta=|\langle E|\mathbf r|nl\rangle|^2\Delta^3 .$$

The sum runs over bound and continuum states. The factor 2 in the logarithm measures $\Delta$, and hence $k_0$, in Rydbergs. The two forms of $W$ agree because $[H,\mathbf r]=-i\mathbf p$ gives $\langle E|\mathbf p|nl\rangle=i\Delta\langle E|\mathbf r|nl\rangle$. Applying the same step to $[H,\mathbf p]=i\nabla V$, with $\nabla V=\hat{\mathbf r}/r^2$, gives the acceleration form $\Delta^2\langle E|\mathbf r|nl\rangle=\langle E|\hat{\mathbf r}/r^2|nl\rangle$, so that $W=|\langle E|\hat{\mathbf r}/r^2|nl\rangle|^2/\Delta$.

The total weight follows from a double commutator. With $\nabla^2V=4\pi\delta^3(\mathbf r)$,

$$\sum_E W=\tfrac12\langle[p_i,[H,p_i]]\rangle=\tfrac12\langle\nabla^2V\rangle=2\pi|\psi(0)|^2=\frac{2}{n^3}\delta_{l0},$$

where $|\psi(0)|^2=\delta_{l0}/(\pi n^3)$ is obtained from the normalisation constant below. This splits the problem in two. For $S$ states the weights $n^3W/2$ add up to one, and $\ln k_0$ is a weighted mean logarithm of order unity, in which lines to lower levels count with negative weight. For $l>0$ they add up to zero, any constant may be added to the logarithm, and what is left is a small number whose sign the sum rule does not fix (it is negative in every case computed below) and which is not the logarithm of a typical excitation energy.

The number matters through the self-energy. The coupling $\mathbf A\cdot\mathbf p/c$ with $c=1/\alpha$ and mode amplitude $\sqrt{2\pi c^2/(\omega V)}$ gives, in second order and dipole approximation, $-\sum_{\mathbf k\epsilon}\frac{2\pi}{\omega V}\sum_E|\boldsymbol\epsilon\cdot\mathbf p|^2/(\Delta+\omega)$. The mode sum is $V\int\omega^2d\omega\,d\Omega/(2\pi c)^3$, and polarisations and angles give $(8\pi/3)|\mathbf p|^2$, so the prefactor is $2\pi(8\pi/3)/(8\pi^3c^3)=2\alpha^3/(3\pi)$. In $\omega/(\Delta+\omega)=1-\Delta/(\Delta+\omega)$ the first term is proportional to $\langle p^2\rangle$ and renormalises the mass. The second, integrated as a principal value up to a large cutoff $K$, gives $\frac{2\alpha^3}{3\pi}\sum W\ln(K/|\Delta|)$. Writing $\ln(K/|\Delta|)=\ln 2K-\ln|2\Delta|$ isolates

$$\delta E=-\frac{4\alpha^3}{3\pi n^3}\ln k_0(n,l).$$

This is one part of the order-$\alpha^3$ shift. The $\ln 2K$ term, which acts on $S$ states only, and the anomalous-moment terms are not considered here.

## Back-of-envelope estimates

For $S$ states the acceleration form weights the region near the nucleus, where $E_n$ is negligible against $1/r$. There $n^{3/2}u_{n0}(r)$ tends to a fixed function, with a first correction proportional to $E_n\propto1/n^2$. The factor $n^3$ in the definition removes the normalisation, so one expects $\ln k_0(nS)=L+c_2/n^2+\dots$ The transitions to neighbouring Rydberg levels need a separate look. A zero-energy radial orbit has $r\propto|t|^{2/3}$, so the force goes as $|t|^{-4/3}$. The matrix element must vanish at $\Delta=0$, because it equals $\Delta^2\langle\mathbf r\rangle$, which suggests the Fourier integral $\int|t|^{-4/3}(\cos\Delta t-1)\,dt\propto|\Delta|^{1/3}$. The weight per unit energy then behaves as $\mathrm{sign}(\Delta)|\Delta|^{-1/3}$, which is integrable and odd, and the weight within one level spacing $n^{-3}$ scales as $(n^{-3})^{2/3}=n^{-2}$. This argument is heuristic.

A crude size for $L$ comes from the high-energy tail, shown below to be $8\,dk/(\pi k^2)$ for every $n$, with $E=k^2/2$. If this form held down to a sharp edge $k_c$, unit total weight would require $k_c=8/\pi$, and the mean of $\ln k^2$ would be $2+2\ln(8/\pi)$, which lies between 3 and 4 because $e^{1/2}<8/\pi<e$. The model puts no weight below $k_c$, whereas the computed density at $k=1$ is about 0.21 per hartree, and the computed limit is lower.

For circular states, $n=l+1\gg1$, the electron moves on a circle of radius $a=n^2$. The coordinates $a\cos\omega t$ and $a\sin\omega t$ each have Fourier amplitudes of modulus $a/2$, so $|\mathbf r|^2\approx n^4/2$ for each of the lines $n\to n\pm1$, and $W_{\pm1}\approx\pm\tfrac12n^{-5}$. Since the weights sum to zero, $\ln|2\Delta|$ may be replaced by $\ln(|\Delta|n^3)$. The levels are unequally spaced, $|\Delta_{\pm1}|n^3\approx1\mp3/(2n)$, so the two lines contribute $2\cdot\tfrac12n^{-5}\cdot(-3/2n)=-\tfrac32n^{-6}$.

A second harmonic enters at the same order. To first order in the eccentricity $e$, $r=a(1-e\cos M)$ with mean anomaly $M=\omega t$, since radial and orbital frequencies coincide. Conservation of angular momentum gives $\dot\varphi=\omega(1+2e\cos M)$ and $\varphi=M+2e\sin M$. Then

$$x+iy=ae^{iM}(1-e\cos M+2ie\sin M)=a\left[e^{iM}+\tfrac e2e^{2iM}-\tfrac32e\right].$$

The radial action is $n-n\sqrt{1-e^2}\approx ne^2/2$. Treating it as an oscillator quantum number suggests $e^2\to2/n$ for the creation of one radial quantum. The line $n\to n+2$ then has $|\mathbf r|^2\approx\tfrac12n^4\cdot\tfrac14\cdot\tfrac2n$ and $\Delta\approx2n^{-3}$, hence $W_{+2}\approx2n^{-6}$ with logarithm $\ln2$. The constant term connects degenerate states and carries no weight. Multiplying by $n^3/2$,

$$\ln k_0\approx\frac{\ln2-3/4}{n^3}.$$

The constant equals $-0.056852819$. It is small because two terms of size about 0.7 nearly cancel, so the next order has to be computed before the estimate can be trusted at moderate $l$.

## Exact line strengths

Write $\psi=u_{nl}(r)Y_{lm}/r$ and $R=\int u_{El'}\,r\,u_{nl}\,dr$. The recursion for $\cos\theta\,Y_{lm}$ has the squared coefficient $[(l+1)^2-m^2]/[(2l+1)(2l+3)]$ for $l'=l+1$. Using $\sum_mm^2=l(l+1)(2l+1)/3$, its sum over $m$ is $(l+1)/3$. After summation over all magnetic numbers the three Cartesian components contribute equally, and the result per initial state is $(l+1)/(2l+1)$. Because $\hat{\mathbf r}^2=1$, the channel $l'=l-1$ carries the rest, $l/(2l+1)$. Thus $|\mathbf r|^2$ is $R^2$ times one of these factors.

Since $r\,u_{nl}=\sum_sc_sr^se^{-\beta r}$ with $\beta=1/n$ and $s=l+2,\dots,n+1$, only the moments $M_s=\int_0^\infty r^se^{-\beta r}u_{El'}\,dr$ are needed. Multiply $u''=[l'(l'+1)/r^2-2/r-2E]u$ by $r^se^{-\beta r}$ and integrate twice by parts. The boundary terms vanish for $s\ge1$ because $u(0)=0$. With $(r^se^{-\beta r})''=[s(s-1)r^{s-2}-2\beta sr^{s-1}+\beta^2r^s]e^{-\beta r}$ and $D=\beta^2+2E=2\Delta$,

$$D\,M_s=(2\beta s-2)M_{s-1}+[l'(l'+1)-s(s-1)]M_{s-2}.$$

At $s=l'+1$ the last bracket vanishes, so every $M_s$ with $s>l'$ is a rational multiple of $M_{l'}$.

The regular solution is $u=Nr^{l'+1}e^{-\kappa r}{}_1F_1(a;c;2\kappa r)$ with $E=-\kappa^2/2$, $\nu=1/\kappa$, $a=l'+1-\nu$, $c=2l'+2$. Termwise integration and the binomial series give

$$\int_0^\infty r^{c-1}e^{-pr}{}_1F_1(a;c;tr)\,dr=\sum_j\frac{(a)_jt^j}{j!}\frac{\Gamma(c)}{p^{c+j}}=\Gamma(c)\,p^{-c}(1-t/p)^{-a}.$$

For bound states the series terminates. For the continuum it converges at large $\beta$, and both sides are analytic in $\beta$ for $\mathrm{Re}\,\beta>0$. With $p=\beta+\kappa$, $t=2\kappa$ and $\beta^2-\kappa^2=D$,

$$M_{l'}=N\,\Gamma(c)\,D^{-l'-1}\left(\frac{\beta-\kappa}{\beta+\kappa}\right)^{\nu}.$$

For a bound level $\nu=m$, put $x=2r/m$ and $n_r=m-l'-1$. Then ${}_1F_1=n_r!\,(2l'+1)!\,L_{n_r}^{2l'+1}(x)/(m+l')!$. The three-term recursion for $xL$, whose diagonal coefficient is $2n_r+2l'+2=2m$, and the orthogonality norm $(m+l')!/n_r!$ give $\int x^{2l'+2}e^{-x}L^2dx=2m(m+l')!/n_r!$. Hence $N^2\Gamma(c)^2=(2/m)^{2l'+3}(m+l')!/(2m\,n_r!)$. Since $(m+l')!/n_r!=m\prod_{j=1}^{l'}(m^2-j^2)$,

$$N^2\Gamma(c)^2=m^{-3}\,4^{l'+1}\prod_{j=1}^{l'}(1+2Ej^2).$$

For $l'=0$ this is $N^2=4/m^3$, and $|\psi(0)|^2=N^2/4\pi$ is the value used above.

For the continuum set $\kappa=-ik$, $\nu=i/k$. At large argument ${}_1F_1\sim\Gamma(c)(-z)^{-a}/\Gamma(c-a)$ plus a term that makes $u$ real. With $-z=2kre^{i\pi/2}$ the modulus of $(-z)^{-a}$ is $(2kr)^{-l'-1}e^{-\pi/2k}$, so $u$ oscillates with amplitude $2N\Gamma(c)(2k)^{-l'-1}e^{-\pi/2k}/|\Gamma(l'+1+i/k)|$. Normalisation to $\delta(E-E')$ needs amplitude $\sqrt{2/\pi k}$, because unit-amplitude waves give $\tfrac\pi2\delta(k-k')=\tfrac{\pi k}2\delta(E-E')$. With $|\Gamma(l'+1+iy)|^2=\frac{\pi y}{\sinh\pi y}\prod_j(j^2+y^2)$ and $e^{\pi/k}/\sinh(\pi/k)=2/(1-e^{-2\pi/k})$, the result is the bound expression without $m^{-3}$, divided by $1-e^{-2\pi/k}$. The power in $M_{l'}$ is $(e^{2i\arctan nk})^{i/k}=e^{-2\arctan(nk)/k}$, on the branch continued from large $\beta$. Both cases combine into

$$\rho(E)=4^{l'+1}\prod_{j=1}^{l'}(1+2Ej^2)\,D^{-2l'-2}XQ^2,\qquad Q=\sum_sc_s\frac{M_s}{M_{l'}},$$

with $R^2=\rho/m^3$ and $X=\left(\frac{m-n}{m+n}\right)^{2m}$ for bound levels, and $dR^2/dE=\rho$ with $X=e^{-4\arctan(nk)/k}/(1-e^{-2\pi/k})$ in the continuum. The numerical check tests four bound lines and one continuum strength against direct quadrature. For $2S\to kP$ at $k=0.5$ both roads give $4.78067007\ \mathrm{bohr}^2/E_h$.

The tail for $S$ states follows at large $D\approx k^2$. Here $c_2=N$, $c_3=N(\beta-1)$, $M_2/M_1=(4\beta-2)/D$, $M_3/M_1\approx-4/D$, and higher moments are of order $D^{-2}$. So $Q\approx N[4\beta-2-4(\beta-1)]/D=2N/D$. With $X\approx k/2\pi$ and $n^3N^2=4$, the weight density $w_n=\tfrac{n^3}2\Delta^3\rho$ is $\tfrac{n^3}{2}\cdot\tfrac{D^3}{8}\cdot16k^2D^{-4}\cdot\tfrac{k}{2\pi}\cdot\tfrac{4N^2}{D^2}=8/(\pi k^3)$, and $dE=k\,dk$ gives $8\,dk/(\pi k^2)$.

## Two ways of doing the sum

In the first evaluation, levels with $m<3n$ are summed one by one in extended precision, since $Q$ is an alternating sum. For $m\ge3n$ the summand is $m^{-3}$ times a function analytic in $1/m^2$, because $\ln X=-4n\sum_j(n/m)^{2j}/(2j+1)$, with its nearest singularity at $m=n$. It is interpolated by a polynomial $\sum_ja_jm^{-2j}$ of degree 11, and each power is summed by the Hurwitz zeta value $\zeta(2j+3,3n)$. The continuum is integrated by the trapezoid rule in $\ln(nk)$ with step $1/4$. The singularities of $\rho$ lie on the imaginary $k$ axis, at distance $\pi/2$ in this variable, so the rule converges as $e^{-\pi^2/\text{step}}$. For $S$ states the integration runs to $\ln k\approx38$ to exhaust the slow tail. Two sum rules are tested for every state to $10^{-10}$: the one above, multiplied by $l^3$ for $l>0$, and $\tfrac23\sum|\mathbf r|^2\Delta=1$, which follows from $[r_i,[H,r_i]]=3$.

The second evaluation uses none of the line formulas. With $r=e^x$ and $u=r^{1/2}w$ one has $u''=r^{-3/2}(w''-w/4)$, and the radial equation becomes $-\tfrac12w''+\tfrac12(l'+\tfrac12)^2w-rw=Er^2w$. In the orthonormal sinc basis of step $h$, the kinetic matrix is $\frac h{2\pi}\int_{-\pi/h}^{\pi/h}\frac{p^2}2e^{ip(i-j)h}dp$, which equals $\pi^2/6h^2$ on the diagonal and $(-1)^{i-j}/[h^2(i-j)^2]$ off it. Functions of $r$ are taken diagonal. With $A$ the matrix of the left side plus $r^2$, and $B=r^2$, the problem $Bv=\lambda Av$ has $\lambda=1/(E+1)$. For $v^TAv=1$ the normalised state is $v/\sqrt\lambda$. The acceleration integral is $\int w\,r^{-1/2}u_{nl}\,dx$, so with $f_i=\sqrt{h/r_i}\,u_{nl}(r_i)$ each pseudostate carries $(f\cdot v)^2/(\lambda\Delta)=(f\cdot v)^2/[1-\lambda(1+E_n)]$, which stays finite when $\lambda$ is lost in rounding. The degenerate level is dropped. The agreement is tested to $5\times10^{-5}$ for $1S$, $2S$, $5S$, $10S$, and to $10^{-7}$ for $2P$, $3D$, $6H$. The observed agreement is closer: 2.984128 against 2.984128556 for $1S$, and 2.727647 against 2.727646939 for $10S$.

The exact line strengths are now in hand, and two separate evaluations of the Bethe logarithm agree within the tested tolerances for selected states. What remains is to determine the $nS$ limit, to carry the circular-state estimate $(\ln2-3/4)/n^3$ to the next order, and to apply both results to worked examples.
